# Pyrometer error from a wrong emissivity at 1300 K

## Question

During rapid thermal annealing after ion implantation, the temperature of a wafer is read by a pyrometer that collects the light emitted in a narrow band around the wavelength $\lambda = 9500$ angstrom. The wafer is at 1300 K. To turn the signal into a temperature, the instrument needs the emissivity of the surface, and the operator has entered a value that may be wrong.

Let $e_t$ be the true emissivity: the radiance emitted by the surface divided by that of a black body at the same temperature, frequency and direction. Let $e_s$ be the value set in the instrument, and define the fractional setting error, relative to the true value, as

$$\eta=\frac{e_s}{e_t}-1 .$$

A positive $\eta$ means that the setting is too high. Assume that the detector is correctly calibrated against a black body, that it receives no lamp light or other background, and that the emissivity is constant across the band.

Use atomic units in the algebra, so that $\hbar=1$, and write $c$ for the speed of light. Describe the temperature $T$ by the thermal energy $\theta=k_BT$ and the light by its photon energy $\omega=2\pi c/\lambda$. At the stated temperature and wavelength these energies are $\theta=0.11203$ eV and $\omega=1.3051$ eV.

## Part (a)

Derive the black-body radiance per unit angular frequency. Obtain its Wien limit and decide whether that limit applies here.

### Model answer

Consider radiation in equilibrium at thermal energy $\theta$. A mode of frequency $\omega$ holding $n$ photons has energy $n\omega$ above its ground state and a statistical weight proportional to $q^n$, with $q=e^{-\omega/\theta}$. Since $\sum_n q^n=1/(1-q)$ and $\sum_n nq^n=q/(1-q)^2$, the mean photon number is

$$\bar n=\frac{\sum_n nq^n}{\sum_n q^n}=\frac{q}{1-q}=\frac{1}{e^{\omega/\theta}-1}.$$

The number of modes per unit volume with wave number between $k$ and $k+dk$ is the volume of a shell in wave-vector space, divided by $(2\pi)^3$ and multiplied by two for the polarizations. With $k=\omega/c$,

$$2\,\frac{4\pi k^2\,dk}{(2\pi)^3}=\frac{k^2\,dk}{\pi^2}=\frac{\omega^2}{\pi^2c^3}\,d\omega .$$

Each mode carries the mean thermal energy $\omega\bar n$, so the energy density per unit frequency is

$$u=\frac{\omega^3}{\pi^2c^3}\,\frac{1}{e^{\omega/\theta}-1}.$$

This energy travels at speed $c$ and is spread evenly over the solid angle $4\pi$. The radiance is therefore $B=cu/(4\pi)$:

$$B(\omega,\theta)=\frac{\omega^3}{4\pi^3c^2}\,\frac{1}{e^{\omega/\theta}-1}.$$

The Wien limit is $\omega\gg\theta$. The exponential is then much larger than one, and dropping the $-1$ gives

$$B_W(\omega,\theta)=\frac{\omega^3}{4\pi^3c^2}\,e^{-\omega/\theta}.$$

The fraction of the full radiance lost by this step follows from the ratio of the two expressions:

$$1-\frac{B_W}{B}=1-e^{-\omega/\theta}\left(e^{\omega/\theta}-1\right)=e^{-\omega/\theta}.$$

For the stated conditions,

$$\frac{\omega}{\theta}=\frac{1.3051}{0.11203}=11.65,\qquad e^{-11.65}=8.7\times10^{-6}.$$

The Wien form omits about nine parts in a million of the radiance, which is negligible beside a ten percent error in emissivity.

## Part (b)

Find the thermal energy $\theta'$ that the instrument reports, in the Wien limit and without assuming that $\eta$ is small. State the sign of the error.

### Model answer

The light reaching the detector is produced by the real surface, so the signal is

$$S=G\,e_t\,B(\omega,\theta),$$

where $G$ contains the collecting area, solid angle, bandwidth and detector response. The instrument knows $G$ from its calibration, but it uses the set emissivity. It reports the value $\theta'$ for which its own model reproduces the signal:

$$G\,e_s\,B(\omega,\theta')=G\,e_t\,B(\omega,\theta).$$

The factor $G$ cancels. Dividing by $e_t$ and using $e_s/e_t=1+\eta$ gives

$$(1+\eta)\,B(\omega,\theta')=B(\omega,\theta).$$

In the Wien limit the prefactor $\omega^3/(4\pi^3c^2)$ is the same on both sides and also cancels:

$$(1+\eta)\,e^{-\omega/\theta'}=e^{-\omega/\theta}.$$

Taking the logarithm,

$$\ln(1+\eta)-\frac{\omega}{\theta'}=-\frac{\omega}{\theta},$$

and dividing by $\omega$ after rearrangement,

$$\frac{1}{\theta'}=\frac{1}{\theta}+\frac{\ln(1+\eta)}{\omega}.$$

Multiplying by $\theta$ and inverting gives the reading:

$$\theta'=\frac{\theta}{1+(\theta/\omega)\ln(1+\eta)} .$$

If the setting is too high, $\ln(1+\eta)$ is positive, the denominator exceeds one and the reading is too low. The instrument credits the surface with being a better emitter than it is, so a lower temperature suffices to explain the signal. If the setting is too low, the reading is too high.

The emissivities enter through their ratio alone. A true value of 0.70 with a setting of 0.77 has $\eta=0.10$, and so has any other pair in the same ratio.

The derivation uses the Wien form at both temperatures. It therefore requires $\omega\gg\theta'$ as well as $\omega\gg\theta$, which holds here because the two temperatures prove to be close.

## Part (c)

Show that, to first order in $\eta$, an emissivity error of ten percent causes a temperature error of about 11 K. Explain why the fractional temperature error is so much smaller than the fractional emissivity error.

### Model answer

For small $\eta$, $\ln(1+\eta)\approx\eta$. The quantity $(\theta/\omega)\eta$ is then also small, and $1/(1+z)\approx1-z$ gives

$$\theta'\approx\theta\left(1-\frac{\theta}{\omega}\,\eta\right),$$

so that

$$\theta'-\theta\approx-\frac{\theta^2}{\omega}\,\eta .$$

For $|\eta|=0.10$ the size of the error is

$$|\theta'-\theta|\approx\frac{(0.11203\ \text{eV})^2}{1.3051\ \text{eV}}\times0.10=9.62\times10^{-4}\ \text{eV}.$$

To express this as a temperature, divide the first-order result by $\theta$. Since $\theta$ is proportional to $T$,

$$\frac{|T'-T|}{T}\approx\frac{\theta}{\omega}\,|\eta|=\frac{0.10}{11.65}=0.00858,$$

and therefore

$$|T'-T|\approx0.00858\times1300\ \text{K}=11.2\ \text{K}.$$

This is the stated error of about 11 K.

The reason for the small fraction is the steep rise of the radiance with temperature. From the Wien form,

$$\frac{\partial\ln B_W}{\partial\ln\theta}=\theta\,\frac{\partial}{\partial\theta}\left(-\frac{\omega}{\theta}\right)=\frac{\omega}{\theta}=11.65 .$$

Near 1300 K the radiance at this wavelength thus varies roughly as the twelfth power of the temperature. To first order, a mismatch of ten percent in the signal is made up by a temperature change of only 0.86 percent.

## Part (d)

Find the second-order term and evaluate the finite errors for settings ten percent above and ten percent below the true emissivity. Does the conclusion change if "ten percent" is instead measured relative to the set value?

### Model answer

Write $a=\theta/\omega$ and $L=\ln(1+\eta)$. The two series needed are

$$L=\eta-\frac{\eta^2}{2}+\dots,\qquad \frac{1}{1+aL}=1-aL+a^2L^2-\dots$$

To second order $L^2=\eta^2$, so

$$\frac{\theta'}{\theta}=1-a\eta+\frac{a}{2}\eta^2+a^2\eta^2+\dots$$

and hence

$$\theta'-\theta=-\frac{\theta^2}{\omega}\,\eta+\theta\left(\frac{\theta}{2\omega}+\frac{\theta^2}{\omega^2}\right)\eta^2+\dots$$

The second-order term is positive for either sign of $\eta$. It reduces the size of the error when the reading is too low and increases it when the reading is too high. Its value for $|\eta|=0.10$ is

$$0.11203\ \text{eV}\times\left(\frac{1}{2\times11.65}+\frac{1}{11.65^2}\right)\times0.01=5.63\times10^{-5}\ \text{eV},$$

or 0.65 K. To second order the errors are therefore $-11.16+0.65=-10.51$ K for the high setting and $11.16+0.65=11.81$ K for the low one.

The closed formula of part (b) needs no expansion. Subtracting $\theta$ from it gives

$$\theta'-\theta=-\theta\,\frac{aL}{1+aL}.$$

For the high setting, $L=\ln1.1=0.09531$ and $aL=0.09531/11.65=0.00818$. Then

$$\theta'-\theta=-0.11203\ \text{eV}\times\frac{0.00818}{1.00818}=-9.09\times10^{-4}\ \text{eV},$$

which is $-10.55$ K. For the low setting, $L=\ln0.9=-0.10536$ and $aL=-0.00904$, so

$$\theta'-\theta=0.11203\ \text{eV}\times\frac{0.00904}{0.99096}=1.02\times10^{-3}\ \text{eV},$$

which is $+11.86$ K. The remaining difference of about 0.05 K from the second-order values comes from the third and higher orders.

If the ten percent is measured relative to the set value, then $e_t=0.9\,e_s$ or $e_t=1.1\,e_s$, and $1+\eta$ equals $1/0.9$ or $1/1.1$. The logarithms are the previous ones with their signs reversed and their roles exchanged. The same formula gives $-11.65$ K when the true value lies ten percent below the setting, and $+10.72$ K when it lies ten percent above.

The four errors have sizes between 10.5 K and 11.9 K. "About 11 K" therefore describes all of them to within 1 K. Even the rounding to a whole kelvin depends on the sign and the reference value of the ten percent, so a more precise figure has meaning only after both have been specified.

## Part (e)

Find the first-order error from the full Planck law. Check its Wien limit and its opposite limit, $\omega\ll\theta$.

### Model answer

The matching condition of part (b), before the Wien limit is taken, has the logarithm

$$\ln(1+\eta)+\ln B(\omega,\theta')-\ln B(\omega,\theta)=0 .$$

For a small shift $\delta\theta=\theta'-\theta$ this becomes

$$\eta+\frac{\partial\ln B}{\partial\theta}\,\delta\theta=0 .$$

The prefactor of $B$ does not depend on $\theta$, so the derivative is that of $-\ln(e^{\omega/\theta}-1)$. The derivative of $\omega/\theta$ is $-\omega/\theta^2$, and the two minus signs combine:

$$\frac{\partial\ln B}{\partial\theta}=\frac{\omega}{\theta^2}\,\frac{e^{\omega/\theta}}{e^{\omega/\theta}-1}=\frac{\omega}{\theta^2}\,\frac{1}{1-e^{-\omega/\theta}} .$$

Therefore

$$\delta\theta=-\frac{\theta^2}{\omega}\left(1-e^{-\omega/\theta}\right)\eta .$$

When $\omega\gg\theta$ the bracket tends to one and the result of part (c) returns. Here the bracket differs from one by $8.7\times10^{-6}$, so the Planck correction to an 11 K error is about $10^{-4}$ K. Numerical solution of the full Planck equation for the four finite cases of part (d) agrees with the Wien formula to within one part in $10^5$ of each error, as the numerical output shows.

When $\omega\ll\theta$, the expansion $1-e^{-\omega/\theta}\approx\omega/\theta$ gives

$$\delta\theta\approx-\theta\,\eta .$$

A ten percent emissivity error would then cause a ten percent temperature error to first order. This agrees with the radiance itself: for $\omega\ll\theta$, $e^{\omega/\theta}-1\approx\omega/\theta$, so $B$ is proportional to $\theta$ and the exponential sensitivity has gone. The small error found in part (c) is thus a property of the Wien regime and not of pyrometry in general.

## Part (f)

How does the error depend on the wavelength and on the width of the band? What happens if stray lamp light reaches the detector?

### Model answer

Substituting $\omega=2\pi c/\lambda$ into the first-order Wien result gives

$$\theta'-\theta\approx-\frac{\lambda\,\theta^2}{2\pi c}\,\eta .$$

At fixed temperature and fixed $\eta$, the error is proportional to the wavelength. Doubling the wavelength to 19000 angstrom halves $\omega/\theta$ to 5.83. The full Planck law then gives a first-order error 1.994 times as large, slightly less than the factor of two because the bracket in part (e) is no longer so close to one. A shorter wavelength reduces the error, but it also reduces the signal through the factor $e^{-\omega/\theta}$, so the choice is limited by the light available.

A real filter passes a range of wavelengths. For a band 200 angstrom wide, with uniform response and an instrument that uses the same band in its conversion, integration of the Planck radiance changes the error for the high setting by $2\times10^{-4}$ of its value. For such an instrument, the error caused by a wrong emissivity can therefore be calculated as if the band were a single wavelength. The estimate does not cover an emissivity that varies strongly within the band.

Stray light is a different fault with a similar effect. Suppose that it adds a fraction $s$ of the thermal signal. The right-hand side of the matching condition is multiplied by $1+s$, and the steps of part (b) give

$$\frac{1}{\theta'}=\frac{1}{\theta}+\frac{\ln(1+\eta)-\ln(1+s)}{\omega}.$$

To first order,

$$\theta'-\theta\approx\frac{\theta^2}{\omega}\,(s-\eta).$$

Stray light equal to ten percent of the thermal signal would thus raise the reading by about 11 K even with the correct emissivity. One reading at one wavelength cannot separate the two faults, since both enter through the single ratio $(1+\eta)/(1+s)$.

## Part (g)

Suppose that the lamp power is controlled so that the pyrometer *reading* is held at the target. If the reading is 1300 K and the emissivity setting is ten percent above the true value, what is the temperature of the wafer?

### Model answer

Now $\theta'$ is known and $\theta$ is sought. Solving the relation of part (b) for $1/\theta$ gives

$$\frac1\theta=\frac1{\theta'}-\frac{\ln(1+\eta)}{\omega}=\frac1{\theta'}+\frac{1}{\omega}\ln\frac{1}{1+\eta}.$$

This has the earlier form with $\theta$ and $\theta'$ exchanged and $1+\eta$ replaced by its reciprocal. For $1+\eta=1.1$ and a known temperature of 1300 K, the required shift is the one already found in part (d) for the factor $1/1.1$, namely $+10.72$ K. The wafer is at about 1311 K.

The sign matters for the process. A setting that is too high makes the reading too low at a given wafer temperature, so the controller supplies more power and the wafer is overheated. With a setting ten percent below the true value, the factor is $1/0.9$ and the shift is $-11.65$ K, so the wafer is at about 1288 K.

In a spike anneal the same relation applies at each instant, provided that the detector responds quickly compared with the change of the signal and that $\eta$ is evaluated with the emissivity at that instant. Delay in the detector or the controller is a separate source of error, which this calculation does not include.

## Computed values

```
Given temperature: 1300 K
Wavelength: 9500 angstrom
Photon energy: 1.3051 eV
Thermal energy: 0.11203 eV
Photon energy / thermal energy: 11.650 (no unit)
Fraction dropped in Wien limit: 8.72e-06 (no unit)
True emissivity: 0.70 (no unit)
High emissivity setting: 0.77 (no unit)
Low emissivity setting: 0.63 (no unit)
ln(1.1): 0.09531 (no unit)
ln(0.9): -0.10536 (no unit)
First-order error size for 10%: 9.616e-04 eV = 11.16 K
First-order error / temperature: 0.858 percent
Second-order term for 10%: 5.633e-05 eV = 0.65 K
Finite reading errors, Wien formula:
  set value 10% above true: -9.091e-04 eV = -10.55 K
  set value 10% below true: 1.022e-03 eV = 11.86 K
  true value 10% below set: -1.004e-03 eV = -11.65 K
  true value 10% above set: 9.241e-04 eV = 10.72 K
Finite reading errors, full Planck law:
  set value 10% above true: -9.090e-04 eV = -10.55 K
  set value 10% below true: 1.022e-03 eV = 11.86 K
  true value 10% below set: -1.004e-03 eV = -11.65 K
  true value 10% above set: 9.240e-04 eV = 10.72 K
Largest relative Wien-Planck difference: 9.3e-06 (no unit)
Error ratio for doubled wavelength, Planck: 1.9941 (no unit)
Test band width: 200 angstrom
Relative change of error from band width: 2.1e-04 (no unit)
```
